**False negative optical mass from a Drude term and a bound oscillator**

The program shows that a free charge and a bound charge, both with positive mass, can give a negative mass ratio `r` in the extended-Drude inversion. Here `wp2` and `G` are the carriers' squared plasma energy and scattering rate, and `Op2`, `w0` and `g` are the oscillator's strength, resonance and damping. It asserts that the inversion formulas agree with a time evolution of the two charges, and that the derived window edges agree with sign scans over 200 random parameter sets. It also asserts the closing damping, the low- and high-frequency limits, the Kramers-Kronig relation at 85 meV and the Drude-Smith sign change. For a film with rough cubic-SiC parameters, the output shows a false negative-mass window from 68.5 to 99.0 meV, with a lowest ratio of about -1.0. Removing the full phonon term restores the ordinary Drude mass and rate, whereas removing only its static value leaves a negative mass at 85 meV. The output also sizes several neglected effects; among a quasi-classical energy law for weakly screened impurities, a halved scattering rate along the heavy valley axis and a background error of 0.3, the first moves the lower edge most, to about 62 meV.

## Program and output

```python
# RESULT UNDER TEST: a Drude conductivity plus an unsubtracted bound Lorentz
# oscillator, inverted with the extended-Drude formula, gives a negative optical
# mass in a window below the oscillator, though both charges have positive mass.
# Convention exp(-i w t). Energies hbar*w in meV; sigma is divided by eps0 (meV).
#   wp2, G      : carrier plasma energy squared, carrier scattering rate
#   Op2, w0, g  : oscillator strength, transverse energy and damping
#   r, rate     : wp2/sigma = rate - i*w*r  (optical mass ratio, apparent rate)
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def drude(w, wp2, G):
    return wp2 / (G - 1j * w)


def bound(w, Op2, w0, g):
    return -1j * w * Op2 / (w0**2 - w**2 - 1j * g * w)


def invert(sigma, w, wp2):
    z = wp2 / sigma
    return -z.imag / w, z.real


def quadratic(wp2, G, Op2, w0, g):
    A = wp2 + Op2
    B = Op2 * (w0**2 - G**2) + wp2 * (2 * w0**2 - g**2)
    C = w0**2 * (wp2 * w0**2 - Op2 * G**2)
    return A, B, C


def window(wp2, G, Op2, w0, g):
    """Edges of the negative-mass window from the derived quadratic."""
    A, B, C = quadratic(wp2, G, Op2, w0, g)
    x = np.roots([A, -B, C])
    if np.iscomplexobj(x) and np.any(np.abs(x.imag) > 0):
        return []
    return sorted(np.sqrt(v) for v in x.real if v > 0)


def scan(sigma_of, grid):
    """Sign changes of Im sigma found by brute force."""
    s = np.sign(sigma_of(grid).imag)
    hits = np.where(s[1:] * s[:-1] < 0)[0]
    return [brentq(lambda w: sigma_of(w).imag, grid[i], grid[i + 1],
                   xtol=1e-13) for i in hits]


# ---------- film: n-type cubic SiC, rough typical values ----------
meV = 1e-3 * sc.e
n_cm, mu_cm, T = 1e19, 70.0, 300.0
ml, mt, valleys = 0.70, 0.25, 3
w0, wLO, eps_inf, g = 99.0, 120.0, 6.5, 1.5
gap_eV = 7.0
mc = 3 / (1 / ml + 2 / mt)


def plasma2(n):
    return n * 1e6 * sc.e**2 / (sc.epsilon_0 * mc * sc.m_e) * (sc.hbar / meV)**2


wp2 = plasma2(n_cm)
G = sc.hbar * sc.e / (mc * sc.m_e * mu_cm * 1e-4) / meV
Op2 = eps_inf * (wLO**2 - w0**2)
S = Op2 / w0**2
eps_static = eps_inf + S
sig_dc = sc.epsilon_0 * wp2 / G * meV / sc.hbar / 100
assert abs(sig_dc / (n_cm * sc.e * mu_cm) - 1) < 1e-9
lattice_zero = brentq(lambda w: eps_inf + Op2 / (w0**2 - w**2), 105, 200)
assert abs(lattice_zero - wLO) < 1e-8


def lat(w):
    return bound(w, Op2, w0, g)


def total(w):
    return drude(w, wp2, G) + lat(w)


# ---------- time evolution of one free and one bound charge ----------
def evolved_sigma(w):
    # state: free current, bound polarization, its velocity, cos(wt), sin(wt)
    M = np.array([[-G, 0, 0, wp2, 0],
                  [0, 0, 1, 0, 0],
                  [0, -w0**2, -g, Op2, 0],
                  [0, 0, 0, 0, -w],
                  [0, 0, 0, w, 0]], float)
    steps = 64
    one = expm(M * 2 * np.pi / w / steps)
    periods = int(np.ceil(60 / g * w / (2 * np.pi)))
    y = np.array([0, 0, 0, 1.0, 0])
    acc = 0
    for k in range((periods + 1) * steps):
        if k >= periods * steps:
            acc += 2 * (y[0] + y[2]) * (y[3] + 1j * y[4]) / steps
        y = one @ y
    return acc


w_ex = 85.0
for w in (40.0, w_ex, 110.0):
    r_t, rate_t = invert(evolved_sigma(w), w, wp2)
    chi = 1j * total(w) / w
    r_f = -wp2 * chi.real / (w**2 * abs(chi)**2)
    rate_f = wp2 * chi.imag / (w * abs(chi)**2)
    assert abs(r_t - r_f) < 1e-6 and abs(rate_t / rate_f - 1) < 1e-6
    r_s, rate_s = invert(evolved_sigma(w) - lat(w), w, wp2)
    assert abs(r_s - 1) < 1e-5 and abs(rate_s / G - 1) < 1e-5
r_time = invert(evolved_sigma(w_ex), w_ex, wp2)[0]
assert r_time < 0

# ---------- window: quadratic against brute-force sign scan ----------
rng = np.random.default_rng(4)
unit_grid = np.linspace(1e-4, 1.5, 20001)
counts = set()
for _ in range(200):
    a, b = rng.uniform(0.2, 3, 2)**2
    Gr, gr = rng.uniform(0.05, 2), rng.uniform(0.02, 1.5)
    e1 = window(a, Gr, b, 1.0, gr)
    e2 = scan(lambda w: drude(w, a, Gr) + bound(w, b, 1.0, gr), unit_grid)
    assert len(e1) == len(e2)
    assert np.allclose(e1, e2, atol=1e-7)
    assert all(e < 1 for e in e2)
    counts.add(len(e2))
assert counts == {0, 1, 2}

grid = np.linspace(0.5, 400, 40001)
lo, hi = window(wp2, G, Op2, w0, g)
assert np.allclose([lo, hi], scan(total, grid), atol=1e-6)
r_grid, rate_grid = invert(total(grid), grid, wp2)
assert np.all(rate_grid > 0)
assert np.all((r_grid < 0) == ((grid > lo) & (grid < hi)))
i_min, i_peak = np.argmin(r_grid), np.argmax(rate_grid)
lo_sharp = np.sqrt((wp2 * w0**2 - Op2 * G**2) / (wp2 + Op2))
sharp = scan(lambda w: drude(w, wp2, G) + bound(w, Op2, w0, 0.01), grid)
assert abs(sharp[0] - lo_sharp) < 1e-3 and abs(sharp[1] - w0) < 1e-3

# damping that closes the window
A, B, C = quadratic(wp2, G, Op2, w0, g)
assert C > 0
g_close = np.sqrt(2 * w0**2 + (Op2 * (w0**2 - G**2) - 2 * np.sqrt(A * C)) / wp2)
for factor, number in ((0.98, 2), (1.02, 0)):
    found = scan(lambda w: drude(w, wp2, G)
                 + bound(w, Op2, w0, factor * g_close), grid)
    assert len(found) == number

# density below which the window reaches zero frequency
n_dc = n_cm * S * G**2 / wp2
for factor, negative in ((0.97, True), (1.03, False)):
    p = plasma2(factor * n_dc)
    assert ((drude(0.01, p, G) + lat(0.01)).imag < 0) == negative

# ---------- limits and Kramers-Kronig relation ----------
r_zero = 1 - S * G**2 / wp2
r_high = wp2 / (wp2 + Op2)
assert abs(invert(total(1e-3), 1e-3, wp2)[0] - r_zero) < 1e-5
assert abs(invert(total(1e5), 1e5, wp2)[0] - r_high) < 1e-5
rate_high = wp2 * (wp2 * G + Op2 * g) / (wp2 + Op2)**2


def excess(x):
    return (wp2 / total(x)).real - rate_high


pv = quad(lambda x: excess(x) / (x + w_ex), 75, 95, weight='cauchy',
          wvar=w_ex, limit=200)[0]
for a, b in ((0, 40), (40, 75), (95, 98), (98, 100), (100, 130),
             (130, 1000), (1000, np.inf)):
    pv += quad(lambda x: excess(x) / (x**2 - w_ex**2), a, b, limit=200)[0]
r_kk = r_high + 2 / np.pi * pv
r_ex, rate_ex = invert(total(w_ex), w_ex, wp2)
assert abs(r_kk - r_ex) < 1e-5

# ---------- incomplete subtractions ----------
def const_sub(w):
    return total(w) + 1j * w * S


r10_raw = invert(total(10.0), 10.0, wp2)[0]
r10_const = invert(const_sub(10.0), 10.0, wp2)[0]
r85_const = invert(const_sub(w_ex), w_ex, wp2)[0]
assert abs(r10_const - 1) < 0.1 * abs(r10_raw - 1) and r85_const < 0
left = window(wp2, G, 0.05 * Op2, w0, g)
left_scan = scan(lambda w: total(w) - 0.95 * lat(w), grid)
assert len(left) == 2 and np.allclose(left, left_scan, atol=1e-6)
vac = scan(lambda w: total(w) - 1j * w * (eps_inf - 1), grid)
assert len(vac) == 3
assert (total(390.0) - 1j * 390.0 * (eps_inf - 1)).imag < 0

# Drude-Smith response: negative sign without a separate oscillator
c_smith = -0.8
smith = scan(lambda y: 1 / (1 - 1j * y) + c_smith / (1 - 1j * y)**2,
             np.linspace(0.01, 3, 3000))
assert len(smith) == 1 and abs(smith[0] - np.sqrt(-2 * c_smith - 1)) < 1e-8

# ---------- neglected effects, sized for this film ----------
kT = sc.k * T / meV
m_dos = (ml * mt**2)**(1 / 3) * sc.m_e
Nc = valleys * 2 * (m_dos * sc.k * T / (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
u = np.linspace(0, 50, 20001)
du = u[1] - u[0]


def density(eta):
    return Nc * 2 / np.sqrt(np.pi) * np.sum(np.sqrt(u) / (1 + np.exp(u - eta))) * du


eta = brentq(lambda h: density(h) - n_cm, -10, 15)
f = 1 / (1 + np.exp(u - eta))
weight = u**1.5 * f * (1 - f)
weight /= weight.sum()
tau = u**1.5 / np.sum(weight * u**1.5) / G     # law for weakly screened ionized impurities


def spread(w):
    w = np.atleast_1d(w)
    return np.array([wp2 * np.sum(weight * tau / (1 - 1j * v * tau)) for v in w])


coarse = np.linspace(1, 300, 300)
r_spread = invert(spread(coarse), coarse, wp2)[0]
assert r_spread.min() > 0
lo_spread = brentq(lambda w: (spread(w)[0] + lat(w)).imag, 20, 97)
share = (1 / ml) / (1 / ml + 2 / mt)
lo_aniso = brentq(lambda w: (drude(w, share * wp2, G / 2)
                  + drude(w, (1 - share) * wp2, G) + lat(w)).imag, 20, 97)
lo_eps = brentq(lambda w: (total(w) - 0.3j * w).imag, 20, 97)
Ry_meV = sc.value('Rydberg constant times hc in eV') * 1e3
alpha = (1 / eps_inf - 1 / eps_static) * np.sqrt(mc * Ry_meV / wLO)
a_cm = sc.value('Bohr radius') * 100 * eps_static / mc
n_mott = (0.25 / a_cm)**3
disp = (eps_inf - 1) * (w_ex / (1e3 * gap_eV))**2
chi_ex = 1j * total(w_ex) / w_ex

# ---------- output ----------
print(f"Inputs: n = {n_cm:.1e} cm^-3, mobility = {mu_cm:.0f} cm2/Vs, T = {T:.0f} K")
print(f"Valley masses: {ml:.2f}, {mt:.2f} m_e; valleys {valleys}")
print(f"Phonon TO, LO, damping: {w0:.1f}, {wLO:.1f}, {g:.1f} meV")
print(f"Electronic background eps_inf: {eps_inf:.1f}; gap input {gap_eV:.1f} eV")
print(f"Conductivity mass: {mc:.3f} m_e")
print(f"Carrier plasma energy (unscreened): {np.sqrt(wp2):.1f} meV")
print(f"Carrier scattering rate hbar*Gamma: {G:.2f} meV")
print(f"DC conductivity: {sig_dc:.1f} S/cm")
print(f"Oscillator strength energy: {np.sqrt(Op2):.1f} meV")
print(f"Static phonon susceptibility: {S:.3f}; static eps {eps_static:.2f}")
print(f"Negative-mass window: {lo:.2f} to {hi:.3f} meV")
print(f"Window in wavenumber: {lo*meV/(sc.h*sc.c*100):.0f} to "
      f"{hi*meV/(sc.h*sc.c*100):.0f} cm^-1")
print(f"Lower edge, zero phonon damping: {lo_sharp:.2f} meV")
print(f"Most negative mass ratio: {r_grid[i_min]:.3f} at {grid[i_min]:.1f} meV")
print(f"Peak apparent rate: {rate_grid[i_peak]:.1f} meV at {grid[i_peak]:.1f} meV")
print("Energy (meV), mass ratio, apparent rate (meV):")
for w in (20.0, 60.0, 85.0, 97.0, 110.0, 200.0):
    a, b = invert(total(w), w, wp2)
    print(f"  {w:6.1f}  {a:8.4f}  {b:8.3f}")
print(f"chi at 85 meV, carriers: {1j*drude(w_ex, wp2, G)/w_ex:.3f}")
print(f"chi at 85 meV, phonon: {1j*lat(w_ex)/w_ex:.3f}")
print(f"chi at 85 meV, total: {chi_ex:.3f}")
print(f"Current lag at 85 meV, carriers: "
      f"{np.degrees(np.angle(drude(w_ex, wp2, G))):.1f} deg")
print(f"Current lag at 85 meV, total: {np.degrees(np.angle(total(w_ex))):.1f} deg")
print(f"Mass ratio at 85 meV, time evolution: {r_time:.5f}")
print(f"Mass ratio at 85 meV, Kramers-Kronig: {r_kk:.5f}")
print(f"Mass ratio limits, zero and high energy: {r_zero:.4f}, {r_high:.4f}")
print(f"Phonon damping that closes the window: {g_close:.2f} meV")
print(f"Density below which window reaches zero: {n_dc:.2e} cm^-3")
for dens in (3e18, 3e19):
    a, b = window(plasma2(dens), G, Op2, w0, g)
    print(f"Window at n = {dens:.0e} cm^-3: {a:.2f} to {b:.3f} meV")
print(f"Mass ratio at 10 meV, raw / constant subtracted: "
      f"{r10_raw:.4f} / {r10_const:.4f}")
print(f"Mass ratio at 85 meV, constant subtracted: {r85_const:.4f}")
print(f"Window if 5% of phonon strength is left: {left[0]:.2f} to {left[1]:.2f} meV")
print(f"Sign changes if eps_inf-1 is left too: "
      f"{vac[0]:.1f}, {vac[1]:.1f}, {vac[2]:.1f} meV")
print(f"Drude-Smith c = {c_smith}: negative below w*tau = {smith[0]:.4f}")
print(f"kT: {kT:.2f} meV; chemical potential above band edge: {eta*kT:.1f} meV")
print(f"Impurity-law carriers alone, 1-300 meV: mass ratio "
      f"{r_spread.min():.3f} to {r_spread.max():.3f}")
print(f"Lower edge with impurity-law scattering: {lo_spread:.2f} meV")
print(f"Lower edge, longitudinal rate halved: {lo_aniso:.2f} meV")
print(f"Lower edge, 0.3 of eps_inf left in: {lo_eps:.2f} meV")
print(f"Polaron coupling: {alpha:.3f}; mass increase {100*alpha/6:.1f} %")
print(f"Mott density estimate: {n_mott:.1e} cm^-3")
print(f"Electronic dispersion in chi at 85 meV: {disp:.5f}")
print("no test failed")
```

Running it gives:

```
Inputs: n = 1.0e+19 cm^-3, mobility = 70 cm2/Vs, T = 300 K
Valley masses: 0.70, 0.25 m_e; valleys 3
Phonon TO, LO, damping: 99.0, 120.0, 1.5 meV
Electronic background eps_inf: 6.5; gap input 7.0 eV
Conductivity mass: 0.318 m_e
Carrier plasma energy (unscreened): 208.2 meV
Carrier scattering rate hbar*Gamma: 51.98 meV
DC conductivity: 112.2 S/cm
Oscillator strength energy: 172.9 meV
Static phonon susceptibility: 3.050; static eps 9.55
Negative-mass window: 68.54 to 98.987 meV
Window in wavenumber: 553 to 798 cm^-1
Lower edge, zero phonon damping: 68.54 meV
Most negative mass ratio: -1.003 at 78.6 meV
Peak apparent rate: 140.8 meV at 70.3 meV
Energy (meV), mass ratio, apparent rate (meV):
    20.0    0.8144    54.817
    60.0    0.6105   107.329
    85.0   -0.6919    26.446
    97.0   -0.0616     2.524
   110.0    0.2211     3.544
   200.0    0.5306    14.481
chi at 85 meV, carriers: -4.366+2.670j
chi at 85 meV, phonon: 11.576+0.573j
chi at 85 meV, total: 7.211+3.242j
Current lag at 85 meV, carriers: 58.6 deg
Current lag at 85 meV, total: -65.8 deg
Mass ratio at 85 meV, time evolution: -0.69190
Mass ratio at 85 meV, Kramers-Kronig: -0.69190
Mass ratio limits, zero and high energy: 0.8099, 0.5918
Phonon damping that closes the window: 39.60 meV
Density below which window reaches zero: 1.90e+18 cm^-3
Window at n = 3e+18 cm^-3: 32.98 to 98.996 meV
Window at n = 3e+19 cm^-3: 86.43 to 98.961 meV
Mass ratio at 10 meV, raw / constant subtracted: 0.8111 / 0.9980
Mass ratio at 85 meV, constant subtracted: -0.8969
Window if 5% of phonon strength is left: 97.17 to 98.70 meV
Sign changes if eps_inf-1 is left too: 44.2, 99.0, 135.9 meV
Drude-Smith c = -0.8: negative below w*tau = 0.7746
kT: 25.85 meV; chemical potential above band edge: -6.0 meV
Impurity-law carriers alone, 1-300 meV: mass ratio 1.078 to 1.774
Lower edge with impurity-law scattering: 62.44 meV
Lower edge, longitudinal rate halved: 69.72 meV
Lower edge, 0.3 of eps_inf left in: 67.40 meV
Polaron coupling: 0.295; mass increase 4.9 %
Mott density estimate: 3.9e+18 cm^-3
Electronic dispersion in chi at 85 meV: 0.00081
no test failed
```
